\section*{Do Correct Band Gaps Guarantee a Correct Valence Offset?}

\section*{The argument under review}

The manuscript aligns the bands of a silicon-like semiconductor S and a hafnium-dioxide-like gate oxide O. Its reasoning has three parts. The method gives both bulk gaps correctly, 1.1 and 5.8 eV. The electrostatic potential step across the interface is converged. The valence offset, it concludes, must therefore be correct too.

The first two statements can be granted in full. The question is whether the third follows from them. If it does, no two Hamiltonians can share both gaps and the potential step yet differ in their offset.

\section*{What the gaps determine}

Let $V$ be the electrostatic potential energy of an electron, with values $V_S$ and $V_O$ deep in the two slabs, where the field vanishes. Let $e_v(X)$ and $e_c(X)$ be the valence and conduction edges of material $X$, measured from $V_X$. On the common energy scale the edges are $E_{v,c}^X=V_X+e_{v,c}(X)$. Offsets are counted positive when the oxide edges lie outside the semiconductor gap. With $\Delta V=V_O-V_S$,
\begin{align}
\Delta E_v&=E_v^S-E_v^O=e_v(S)-e_v(O)-\Delta V,\\
\Delta E_c&=E_c^O-E_c^S=e_c(O)-e_c(S)+\Delta V .
\end{align}
In the sum the lineup $\Delta V$ cancels:
\begin{equation}
\Delta E_v+\Delta E_c=[e_c(O)-e_v(O)]-[e_c(S)-e_v(S)]=E_g(O)-E_g(S).
\end{equation}
The gaps fix this sum. The valence offset also needs $e_v(S)-e_v(O)$, and a gap is unchanged when both edges of a material move together.

The authors might reply that such a movement would disturb the charge density, and hence the lineup they have converged. The reply deserves an explicit junction.

\section*{A reference junction}

Take a chain with two sites per cell, site energy $\varepsilon$, and alternating positive hoppings $t_1$ (within a cell) and $t_2$ (between cells). Its Bloch matrix has $\varepsilon$ on the diagonal and an off-diagonal element of modulus $|t_1+t_2e^{ik}|$, so
\begin{equation}
E_\pm(k)=\varepsilon\pm\sqrt{t_1^2+t_2^2+2t_1t_2\cos k}.
\end{equation}
The root is smallest at $k=\pi$, where it equals $|t_1-t_2|$. The edges are $\varepsilon\pm|t_1-t_2|$ and the gap is $2|t_1-t_2|$.

For S, choose $\varepsilon=0$ and hoppings 1.0 and 0.7 eV: the gap is $2(0.3)=0.6$ eV and $e_v(S)=-0.3$ eV. For O, choose $\varepsilon=-1.2$ eV and hoppings 2.6 and 0.6 eV: the gap is $2(2.0)=4.0$ eV and $e_v(O)=-3.2$ eV. Both gaps are deliberately too small, as in a calculation that still needs a gap correction.

Slabs of 60 cells each are closed into a ring. Each slab begins and ends with a strong bond, and hoppings of 0.8 eV join the slabs at two mirror-equivalent interfaces. There is one electron per site on average, two spins per orbital, and a compensating unit positive charge on each site.

Each site represents a plane with area $A=0.2$ nm$^2$ per site and spacing 0.2 nm, in a background of relative permittivity $\epsilon_b=2$. If $\delta n_i$ is the excess electron number at position $x_i$, Poisson's equation for the electron energy is
\begin{equation}
\frac{d^2V}{dx^2}=-\frac{e^2}{\epsilon_0\epsilon_bA}\sum_i\delta n_i\,\delta(x-x_i).
\end{equation}
The minus sign makes excess electrons a maximum of $V$, as repulsion requires. Multiply by $x$ and integrate from the centre of S to the centre of O. The left side is $[xV']-[V]=-\Delta V$, because $V'$ vanishes at both centres. Hence
\begin{equation}
\Delta V=\frac{e^2p}{\epsilon_0\epsilon_bA},\qquad p=\sum_i x_i\,\delta n_i .
\end{equation}
The self-consistent solution has $p=0.00954$ electron nm per interface site. With $e/\epsilon_0=18.1$ V nm this gives $18.1\times0.00954/(2\times0.2)=0.43$ eV, in agreement with the potential step read directly from the Poisson solution. The reference offset is
\begin{equation}
\Delta E_v^{\rm ref}=-0.3-(-3.2)-0.43=2.47\ \text{eV}.
\end{equation}

\section*{Opening the gaps without moving charge}

Let $H_0$ be the converged junction Hamiltonian, including $V$. Let $P$ project on its occupied states and $Q=1-P$ on its empty ones. Add the fixed, nonlocal, Hermitian operator
\begin{equation}
\Sigma=-PaP+QbQ,
\end{equation}
where $a$ and $b$ are diagonal in the sites, nonnegative, and constant within each material: $a_S,b_S$ and $a_O,b_O$.

\textbf{The density is unchanged.} Since $PQ=0$,
\begin{equation}
P\Sigma Q=-PaPQ+PQbQ=0 .
\end{equation}
$H_0$ does not connect $P$ and $Q$ either, so the states of $H_0+\Sigma$ lie wholly in one space or the other. Let $E_H$ and $E_L$ be the highest occupied and lowest empty levels of $H_0$. For normalized $\psi$ in $P$ and $\chi$ in $Q$,
\begin{align}
\langle\psi|H_0+\Sigma|\psi\rangle&=\langle\psi|H_0|\psi\rangle-\langle\psi|a|\psi\rangle\le E_H,\\
\langle\chi|H_0+\Sigma|\chi\rangle&=\langle\chi|H_0|\chi\rangle+\langle\chi|b|\chi\rangle\ge E_L .
\end{align}
Every level in $P$ therefore stays below every level in $Q$, and the same space is filled. The density $n_i=2P_{ii}$ is the old one, so Poisson's equation returns the old $V$. The old potential is still self-consistent, with the same $\Delta V$.

If negative $a$ or $b$ were allowed, the two groups of levels could cross. The argument would survive as long as $\max(-a,0)+\max(-b,0)<E_L-E_H$, each maximum being taken over all sites.

\textbf{The bulk edges move by known amounts.} In a gapped chain $P_{ij}$ decays exponentially with distance. For $i$ and $j$ deep inside $X$, sites $l$ in the other material contribute negligibly to the sum below, and $P^2=P$ gives
\begin{equation}
(PaP)_{ij}=\sum_lP_{il}a_lP_{lj}\simeq a_X\sum_lP_{il}P_{lj}=a_XP_{ij}.
\end{equation}
The same step for $Q$ gives $\Sigma\simeq-a_XP+b_XQ$. Valence states move down by $a_X$ and conduction states move up by $b_X$:
\begin{align}
E_g(X)&=E_g^{\rm ref}(X)+a_X+b_X,\\
\Delta E_v&=[e_v(S)-a_S]-[e_v(O)-a_O]-\Delta V\nonumber\\
&=\Delta E_v^{\rm ref}+a_O-a_S .
\end{align}
The gap contains the sum $a_X+b_X$, whereas the offset contains $a_X$ alone. This is the information missing from the manuscript's inference.

\section*{Two models with the same gaps}

Both models use $a_S=0.2$ and $b_S=0.3$ eV, so the semiconductor gap is $0.6+0.5=1.1$ eV. The oxide correction totals 1.8 eV in both, giving $4.0+1.8=5.8$ eV, but it is divided differently:
\begin{center}
\begin{tabular}{lcc}
 & Model A & Model B\\
$a_O,\ b_O$ (eV) & 0.7, 1.1 & 1.2, 0.6\\
Gaps (eV) & 1.1, 5.8 & 1.1, 5.8\\
$\Delta V$ (eV) & 0.43 & 0.43\\
$\Delta E_v$ (eV) & 2.97 & 3.47\\
$\Delta E_c$ (eV) & 1.73 & 1.23
\end{tabular}
\end{center}
The valence offsets follow from $2.47+0.7-0.2=2.97$ eV and $2.47+1.2-0.2=3.47$ eV. They differ by 0.50 eV, and the conduction offsets differ by the same amount in the opposite sense. In each model the two offsets add to $5.8-1.1=4.7$ eV.

The tabulated offsets were read from the junction Hamiltonian near the slab centres. A separate reading, from junction eigenstates with weight at those centres, gives valence offsets that agree with them to better than 0.01 eV. Each model was also made self-consistent afresh from $V=0$, with $\Sigma$ held fixed. The largest change of any site occupation from the reference was of order $10^{-12}$ electron.

The choice of 0.5 eV is not a limit. If $a$ and $b$ need only be nonnegative, $a_S$ may lie between 0 and 0.5 eV and $a_O$ between 0 and 1.8 eV. The offset can then lie anywhere from $2.47-0.5=1.97$ eV to $2.47+1.8=4.27$ eV, with the gaps and lineup unchanged.

\section*{The objection about screening}

The expected reply is right about a different perturbation. Starting from model A, lower every oxide site energy by 0.5 eV with an ordinary local potential, keeping $\Sigma$ fixed. The bulk gap is again unchanged, but $P$ and $Q$ now mix at the interface. Electrons move toward the oxide and raise $\Delta V$ by 0.18 eV. The valence offset rises by $0.50-0.18=0.32$ eV.

Screening thus reduces the ambiguity for a local shift in this model, without removing it. The projected correction produces no charge response, so there is nothing to screen.

\section*{Consequence for a gate stack}

The conduction offset is the barrier for electrons entering the oxide. Compare the models at fixed oxide thickness $d=3$ nm, oxide field $F=1$ MV/cm, incident energy $E=0.1$ eV above the semiconductor conduction edge, and mass $m=0.2\,m_e$ throughout. With $\phi=\Delta E_c-E$, the WKB exponent is
\begin{align}
S&=\frac{2\sqrt{2m}}{\hbar}\int_0^d\sqrt{\phi-eFx}\,dx\nonumber\\
&=\frac{4\sqrt{2m}}{3\hbar eF}\left[\phi^{3/2}-(\phi-eFd)^{3/2}\right],
\end{align}
valid while $\phi>eFd$. Here $eFd=0.1\times3=0.3$ eV, while $\phi$ is 1.63 eV in A and 1.13 eV in B. The exponents are 16.73 and 13.61, so the exponential factor favours B by $e^{3.12}\simeq23$.

A transfer-matrix calculation, which includes wave matching at the oxide faces, gives transmissions of $8.6\times10^{-8}$ and $2.5\times10^{-6}$, a ratio of about 30. This is a ratio at one energy, not a predicted ratio of gate currents. It also takes the decay constant as parabolic, $\kappa^2=2m\phi/\hbar^2$, for an electron more than 0.8 eV inside the oxide gap, and the mass is an input, not the band-edge mass of the model chain.

\section*{How far the numbers apply to a real stack}

The corrected gaps are roughly those of silicon and hafnium dioxide, and a valence offset near 3 eV is of the right rough size for that pair. The chains are not realistic band structures: the model semiconductor's valence band is 1.4 eV wide, against roughly 12 eV in silicon. A thin silicon-oxide interlayer, if present, would also break the assumption of one abrupt interface. An extra dipole layer of $10^{13}$ electron charges per cm$^2$ displaced by 0.2 nm, at permittivity 4, would move the lineup by about 0.09 eV.

Other omissions affect the barrier. With rough permittivities, the image force at the silicon face lowers its peak by 0.13 eV; half of this is the field drop up to the peak, which the sloped barrier already contains. Confinement in the silicon inversion layer raises the electron by about 0.25 eV, if the surface field is taken as constant; screening by the inversion charge makes the rise somewhat smaller. Subtracting both from each barrier, a crude treatment at unchanged incident energy that overstates both of these terms, raises the transmission ratio to about 60. Using a mass of $0.1\,m_e$ in the original comparison instead lowers it to about 12. These two changes alone thus move the single-energy transmission ratio between about 12 and 60, and the range is not a bound. All these figures use a parabolic decay. A two-band form, $\kappa^2=(2m\phi/\hbar^2)(1-\phi/E_g)$ with $\phi$ the local barrier and $E_g=5.8$ eV, reduces the larger exponent more, and at $m=0.2\,m_e$ brings the exponential factor from 23 down to about 8.

The remaining estimates are smaller. The inversion layer's Fermi energy is 0.07 eV above the lowest subband if all the charge sits in that subband at 0 K (it is lower at room temperature, where higher subbands fill), heating by 100 K changes the silicon gap by roughly $-0.03$ eV, and spin-orbit coupling raises the silicon valence top by roughly 0.01 eV. The field is about a quarter of a rough breakdown field of 4 MV/cm. None of these effects tells us how a gap correction is divided between the two band edges.

\section*{Requested revision}

The claim that correct gaps and a converged lineup establish the valence offset should be withdrawn. The counterexample does not show that the manuscript's offset is wrong, nor does it estimate the error of its method. It shows that the evidence offered cannot decide the matter.

The authors should report the correction to each valence edge separately, relative to the same electrostatic reference used for the lineup. The quantity needed is $a_O-a_S$. If that difference is established independently, and the correction leaves the lineup unchanged, the offset follows from the reference calculation. If the correction changes the lineup, the lineup must be recalculated with it. If the edge corrections cannot be established separately, the offset itself should be compared with a measurement on a comparable interface. Agreement of the gaps remains a useful check on the sum of the two offsets. The numerical output below gives the junction values and the parabolic-barrier estimates used here.

\section*{Computed results}
\begin{verbatim}
Semiconductor hoppings: 1.0, 0.7 eV
Oxide hoppings: 2.6, 0.6 eV
Interface hopping: 0.8 eV
Site energies, semiconductor and oxide: 0.0, -1.2 eV
Plane spacing 0.2 nm; area per site 0.2 nm^2
Background permittivity: 2.0; cells per slab: 60
Reference semiconductor gap: 0.600 eV
Reference oxide gap: 4.000 eV
Electrons moved to oxide per interface site: 0.0290
Interface dipole per site: 0.00954 electron nm
Lineup V_O - V_S from Poisson: 0.4315 eV
Lineup from interface dipole: 0.4315 eV
Reference valence offset: 2.469 eV
Reference conduction offset: 0.931 eV
Model A semiconductor a, b: 0.2, 0.3 eV
Model A oxide a, b: 0.7, 1.1 eV
Model A gaps: 1.100, 5.800 eV
Model A lineup: 0.4315 eV
Model A largest density change: 1.9e-13 electrons
Model A valence offset: 2.969 eV
Model A valence offset from eigenstates: 2.967 eV
Model A conduction offset: 1.732 eV
Model B semiconductor a, b: 0.2, 0.3 eV
Model B oxide a, b: 1.2, 0.6 eV
Model B gaps: 1.100, 5.800 eV
Model B lineup: 0.4315 eV
Model B largest density change: 2.2e-12 electrons
Model B valence offset: 3.469 eV
Model B valence offset from eigenstates: 3.467 eV
Model B conduction offset: 1.232 eV
Valence offset B minus A: 0.500 eV
Lowest valence offset, a and b >= 0: 1.969 eV
Highest valence offset, a and b >= 0: 4.269 eV
Local -0.5 eV shift: lineup change 0.176 eV
Local shift: offset change 0.324 eV
Oxide 3.0 nm; field 1.0 MV/cm
Incident energy 0.1 eV; tunnelling mass 0.2 m_e
Transmission A, B: 8.58e-08, 2.53e-06 (no unit)
WKB exponents A, B: 16.73, 13.61 (no unit)
Transmission ratio B/A, transfer matrix: 29.5
Transmission ratio B/A, WKB exponent only: 22.6
Ratio B/A with mass 0.1 m_e: 11.8
Rough permittivities Si, oxide static, optical: 12, 20, 4
Neglected image-force lowering: 0.13 eV
Neglected inversion-layer confinement: 0.25 eV
Ratio B/A with both lowering the barrier: 59.6
Inversion sheet density: 1.1e+13 cm^-2
Neglected degeneracy, 2D Fermi energy at 0 K: 0.07 eV
Si gap change for 100 K heating, rough: -0.03 eV
Spin-orbit rise of Si valence top, rough: 0.013 eV
Extra dipole, 1e+13 cm^-2 over 0.2 nm: 0.09 eV
Field / rough breakdown field: 0.25
\end{verbatim}
